# Mass Derivative of the Partition Function and Kinetic Isotope Effects: a program that tests the result

```python
# Under test: d ln Q/d ln m = beta<K> for H = K + V, K = p^2/2m, V mass independent;
# ln Q(mH)/Q(mL) = 2 beta int_{yH}^{yL} <K> dy/y, y = m^(-1/2); path-integral estimators;
# quantum instanton (QI): k Qr = Cff sqrt(pi) hbar/(2 dH), rho = <a|exp(-beta H/2)|b>,
# Cdd = rho^2, beta Kdd = d ln Cdd/d ln m, ln KIE = 2 beta int (Kr-Kdd) dy/y + ln R,
# R = light/heavy ratio of (Cff/Cdd)/dH.  Units eV, Angstrom (A), u, fs unless noted.
import numpy as np
from numpy.linalg import eigh
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

hb2 = sc.hbar**2/(sc.atomic_mass*1e-20*sc.e)
hbar = sc.hbar/sc.e*1e15
kB = sc.k/sc.e
mL, mH = 1.0, 2.0
names = {1.0: "m", 0.5: "sqrt m", 0.0: "ln m", -0.5: "y"}
print(f"hbar^2/u = {hb2:.6e} eV A^2; hbar = {hbar:.6f} eV fs")
print(f"masses {mL} u, {mH} u; yL = {mL**-0.5:.5f}, yH = {mH**-0.5:.5f} u^-1/2")

def grid(center, length, n):  # periodic Fourier grid, n odd; returns -0.5 d2/dx2
    dx = length/n
    j = np.arange(n) - n//2
    x, k = center + dx*j, 2*np.pi*j/length
    C, S = np.cos(np.outer(k, x)), np.sin(np.outer(k, x))
    return x, dx, k, C, S, ((C.T*k**2)@C + (S.T*k**2)@S)/(2*n)

def thermal(Ks, V, beta):  # ln Q and beta<K_i>
    E, U = eigh(sum(Ks) + np.diag(V))
    w = np.exp(-beta*(E - E[0]))
    return -beta*E[0] + np.log(w.sum()), [beta*(w@np.sum(U*(K@U), 0))/w.sum() for K in Ks]

def dlnm(f, m, h):
    return (f(m*np.exp(h)) - f(m*np.exp(-h)))/(2*h)

def two_point(g0, g1, p):  # trapezoid in s = m^p of g = d lnZ/d ln m, mL -> mH
    if p == 0:
        return 0.5*(g0 + g1)*np.log(mH/mL)
    s0, s1 = mL**p, mH**p
    return 0.5*(g0/(p*s0) + g1/(p*s1))*(s1 - s0)

def gauss_y(g, n):  # int_{yH}^{yL} 2 g dy / y
    t, w = np.polynomial.legendre.leggauss(n)
    lo, hi = mH**-0.5, mL**-0.5
    y = 0.5*(hi + lo) + 0.5*(hi - lo)*t
    return 0.5*(hi - lo)*sum(wi*2*g(yi**-2)/yi for wi, yi in zip(w, y))

# ---------- Morse oscillator ----------
D, al, T = 4.5, 2.0, 300.0
beta = 1/(kB*T)
x, dx, _, _, _, T0 = grid(0.4, 2.22, 111)
V = D*(1 - np.exp(-al*x))**2
Vp = 2*D*al*(1 - np.exp(-al*x))*np.exp(-al*x)
hw = lambda m: al*np.sqrt(2*D*hb2/m)
def lnQ_levels(m):
    e = hw(m)*(np.arange(int(2*D/hw(m) - 0.5) + 1) + 0.5)
    return np.log(np.sum(np.exp(-beta*(e - e**2/(4*D)))))
bK = lambda m: thermal([hb2*T0/m], V, beta)[1][0]
print(f"Morse: D = {D} eV, alpha = {al} 1/A, T = {T} K, beta = {beta:.4f} 1/eV")
gM = {m: bK(m) for m in (mL, mH)}
for m in (mL, mH):
    fd = dlnm(lnQ_levels, m, 1e-4)
    assert abs(fd - gM[m]) < 1e-7
    print(f" m={m} u: hw = {hw(m):.5f} eV, beta*hw = {beta*hw(m):.4f}, lnQ = {lnQ_levels(m):.6f}")
    print(f"   dlnQ/dlnm = {fd:.6f}, beta<K> = {gM[m]:.6f}, <K> = {1e3*gM[m]/beta:.3f} meV,"
          f" 2betaK/y = {2*gM[m]*m**0.5:.5f} u^1/2")
ref = lnQ_levels(mH) - lnQ_levels(mL)
gy = gauss_y(bK, 5)
assert abs(gy - ref) < 1e-7
print(f" ln QH/QL levels = {ref:.6f}, Gauss-5 in y = {gy:.6f}, QH/QL = {np.exp(ref):.4f}")
print(f" -dF = {1e3*ref/beta:.3f} meV = {ref*sc.R*T/1e3:.4f} kJ/mol")
err = {p: two_point(gM[mL], gM[mH], p) - ref for p in names}
print(" two-point error: " + ", ".join(f"{names[p]} {err[p]:+.2e}" for p in names))
assert abs(err[-0.5]) < abs(err[0.0])/20 < abs(err[1.0])/20

def transfer(m, P, xx, VV, b):
    g = m*P*(xx[:, None] - xx[None, :])**2/(2*b*hb2)
    pref = (xx[1] - xx[0])*np.sqrt(m*P/(2*np.pi*b*hb2))
    return pref*np.exp(-g - b*(VV[:, None] + VV[None, :])/(2*P)), g
def lnQ_beads(m, P):
    lam = np.linalg.eigvalsh(transfer(m, P, x, V, beta)[0])
    return P*np.log(lam[-1]) + np.log(np.sum((lam/lam[-1])**P))
trot = {}
for P in (8, 32, 128):
    Tm, g = transfer(mL, P, x, V, beta)
    lam, U = eigh(Tm)
    Tm, lam = Tm/lam[-1], lam/lam[-1]
    Z = np.sum(lam**P)
    prim = P/2 - P*(lam**(P - 1)@np.sum(U*((Tm*g)@U), 0))/Z
    M = ((U.T*x)@U)*((U.T*Vp)@U)
    corr = [lam**j@M@lam**(P - j)/Z for j in range(P)]
    vir = 0.5 + 0.5*beta*(corr[0] - np.mean(corr))
    fd = dlnm(lambda m: lnQ_beads(m, P), mL, 1e-4)
    assert abs(prim - fd) < 1e-6 and abs(vir - fd) < 1e-6
    trot[P] = gM[mL] - vir
    print(f" P={P}: dlnQ_P/dlnm = {fd:.6f}, primitive = {prim:.6f}, virial = {vir:.6f}")
assert 12 < trot[32]/trot[128] < 20
print(f" Trotter error ratio P=32/P=128 = {trot[32]/trot[128]:.2f}")

# ---------- harmonic and quartic wells, hbar = 1 ----------
xq, _, _, _, _, Tq = grid(0.0, 11.0, 315)
gh = thermal([Tq/1.5], 2.0*xq**2, 2.0)[1][0]  # force constant 4, beta 2, m 1.5
c, yh = 2.0*np.sqrt(4.0), 1.5**-0.5
assert abs(2*gh/yh - 0.5*c/np.tanh(c*yh/2)) < 1e-8
Vq = lambda s: s**2/2 + 0.1*s**4
curv = quad(lambda s: (1 + 1.2*s*s)*np.exp(-Vq(s)), -8, 8)[0]/quad(lambda s: np.exp(-Vq(s)), -8, 8)[0]
rel = []
print(f"Quartic x^2/2+0.1x^4 (hbar=1): beta=1, <V''>cl = {curv:.6f}")
for m in (25.0, 100.0):
    ex = thermal([Tq/m], Vq(xq), 1.0)[1][0] - 0.5
    rel.append(ex/(curv/(24*m)) - 1)
    print(f" m={m}: betaK-1/2 = {ex:.6e}, leading term = {curv/(24*m):.6e}")
assert abs(rel[0]) < 1e-2 and 3.5 < rel[0]/rel[1] < 4.5
(l0, (g0,)), (l1, (g1,)) = [thermal([Tq/m], Vq(xq), 0.5) for m in (mL, mH)]
e_raw = two_point(g0, g1, -0.5) - (l1 - l0)
e_ln = two_point(g0, g1, 0.0) - (l1 - l0)
e_sub = two_point(g0 - 0.5, g1 - 0.5, -0.5) + 0.5*np.log(mH/mL) - (l1 - l0)
assert abs(e_raw) > 5*abs(e_ln) and abs(e_ln) > 5*abs(e_sub)
print(f" beta=0.5, m 1->2: betaK = {g0:.6f}, {g1:.6f}; ln ratio = {l1 - l0:.6f}")
print(f" two-point error: raw y {e_raw:+.2e}, ln m {e_ln:+.2e}, y minus classical {e_sub:+.2e}")

# ---------- two coupled coordinates with separate masses, hbar = 1, beta = 2 ----------
# coarse 21 x 21 grid: direct and path values of the ln ratio share its error, about 1.4e-5
# above the converged 1.091634, so their last two printed digits are not converged
x2, _, _, _, _, T2 = grid(0.0, 9.45, 21)
X, Y = [a.ravel() for a in np.meshgrid(x2, x2, indexing="ij")]
V2 = X**2/2 + Y**2 + 0.3*X*Y + 0.1*X**4 + 0.05*X**2*Y**2
Ta, Tb = np.kron(T2, np.eye(21)), np.kron(np.eye(21), T2)
th2 = lambda a, b: thermal([Ta/a, Tb/b], V2, 2.0)
lA, (ka, kb) = th2(1.0, 1.5)
fd = dlnm(lambda m: th2(m, 1.5)[0], 1.0, 1e-3)
assert abs(fd - ka) < 1e-6 and kb > 0.4
yA, yB = np.array([1.0, 1.5])**-0.5, np.array([2.0, 4.0])**-0.5
tt, ww = np.polynomial.legendre.leggauss(4)
path = 0.0
for t, w in zip(tt, ww):
    y = yA + (yB - yA)*(t + 1)/2
    path += 0.5*w*np.sum(-2*(yB - yA)*np.array(th2(*y**-2)[1])/y)
lB = th2(2.0, 4.0)[0]
assert abs(path - (lB - lA)) < 1e-5
print(f"Two masses: dlnQ/dlnm1 = {fd:.6f}, betaK1 = {ka:.6f}, betaK2 = {kb:.6f}")
print(f" (1,1.5)->(2,4): direct = {lB - lA:.6f}, linear-y path = {path:.6f}")

# ---------- Eckart barrier, quantum instanton ----------
V0, a, T = 0.4, 0.3, 100.0
beta = 1/(kB*T)
tau = beta/2
n = 161
x, dx, k, Cm, Sm, T0 = grid(0.0, 6.4, n)
class Barrier:
    def __init__(s, m, height=V0):
        s.m = m
        s.E, U = eigh(hb2*T0/m + np.diag(height/np.cosh(x/a)**2))
        s.Ac, s.As = Cm@U/(n*dx**0.5), Sm@U/(n*dx**0.5)
        s.w = np.exp(-tau*s.E)
        d = np.abs(s.E[:, None] - s.E[None, :])
        f = np.where(d > 0, -np.expm1(-tau*d)/np.where(d > 0, d, 1.0), tau)
        s.duh = (U.T@(hb2*T0/m)@U)*f*np.exp(-tau*np.minimum.outer(s.E, s.E))
    def psi(s, q): return np.cos(k*q)@s.Ac + np.sin(k*q)@s.As
    def dpsi(s, q): return (-k*np.sin(k*q))@s.Ac + (k*np.cos(k*q))@s.As
    def rho(s, z): return s.w@(s.psi(-z)*s.psi(z))
    def zstar(s):
        zs = np.linspace(0.0, 1.2, 41)
        i = int(np.argmax([s.rho(z) for z in zs]))
        assert 1 < i < 40
        slope = lambda z: s.w@(s.psi(-z)*s.dpsi(z) - s.dpsi(-z)*s.psi(z))
        return brentq(slope, zs[i - 1], zs[i + 1], xtol=1e-12)
    def bKdd(s, z): return 2*(s.psi(-z)@s.duh@s.psi(z))/s.rho(z)
    def qi(s, z):
        pa, pb, da, db = s.psi(-z), s.psi(z), s.dpsi(-z), s.dpsi(z)
        r = s.w@(pa*pb)
        cff = 0.5*(hb2/(s.m*hbar))**2*(r*(s.w@(da*db)) - (s.w@(da*pb))*(s.w@(pa*db)))
        dH = np.sqrt((s.w*s.E**2)@(pa*pb)/r - ((s.w*s.E)@(pa*pb)/r)**2)
        return r*r, cff, dH, cff*np.sqrt(np.pi)*hbar/(2*dH)
free = Barrier(mL, 0.0)
fr = free.qi(0.0)[3]*2*np.pi*hbar*beta
assert abs(fr - np.sqrt(np.pi/2)) < 1e-7 and abs(free.bKdd(0.0) - 1) < 1e-7
print(f"Free particle: QI/true rate = {fr:.6f}, betaKdd = {free.bKdd(0.0):.6f}")

def transmission(E, m):
    sh = np.sinh(np.pi*a*np.sqrt(2*m*E/hb2))**2
    return sh/(sh + np.cosh(0.5*np.pi*np.sqrt(8*m*V0*a*a/hb2 - 1))**2)
Et = 0.05
kt = np.sqrt(2*mL*Et/hb2)
sol = solve_ivp(lambda q, u: [u[1], 2*mL/hb2*(V0/np.cosh(q/a)**2 - Et)*u[0]], [4.0, -4.0],
                [1 + 0j, 1j*kt], method="DOP853", rtol=1e-11, atol=1e-11)
Node = 4/abs(sol.y[0, -1] + sol.y[1, -1]/(1j*kt))**2
assert abs(Node/transmission(Et, mL) - 1) < 1e-6
A, B = 2*np.pi*a*np.sqrt(2*V0/hb2), 2*np.pi**2*a*a/(beta*hb2)
print(f"Eckart: V0 = {V0} eV, a = {a} A, T = {T} K, beta = {beta:.4f} 1/eV")
print(f" N(E={Et} eV, 1 u): ODE {Node:.6e}, closed form {transmission(Et, mL):.6e}")
print(f" A = {A:.4f} u^-1/2, B = {B:.4f} 1/u")
res = {}
for m in (mL, mH):
    b = Barrier(m)
    z = b.zstar()
    cdd, cff, dH, kq = b.qi(z)
    Qr = np.sqrt(m/(2*np.pi*beta*hb2))
    kq_sc = quad(lambda E: transmission(E, m)*np.exp(-beta*E), 0, 1.5, epsabs=0, epsrel=1e-10,
                 points=[0.01, 0.03, 0.06, 0.12, 0.25, V0], limit=300)[0]/(2*np.pi*hbar)
    assert abs(np.log(kq/kq_sc)) < 0.35  # QI is an approximation; free-particle bias is 0.23
    W = lambda E: 4*quad(lambda q: np.sqrt(max(2*m*(V0/np.cosh(q/a)**2 - E)/hb2, 0.0)),
                         0, a*np.arccosh(np.sqrt(V0/E)))[0]
    S = minimize_scalar(lambda E: beta*E + W(E), bounds=(1e-3, 0.39), method="bounded",
                        options={"xatol": 1e-9}).fun
    assert abs(S - (A*m**0.5 - B*m)) < 1e-5
    hwb = np.sqrt(2*V0*hb2/m)/a
    res[m] = dict(b=b, z=z, cdd=cdd, loc=cff/cdd/dH, k=kq/Qr, ksc=kq_sc/Qr, g=b.bKdd(z), S=S)
    print(f" m={m} u: hw_b = {hwb:.5f} eV, Tc = {hwb/(2*np.pi*kB):.1f} K, S = {S:.4f}, z* = {z:.4f} A")
    print(f"   Cdd = {cdd:.5e} 1/A^2, Cff = {cff:.5e} 1/fs^2, dH = {1e3*dH:.4f} meV")
    print(f"   Qr = {Qr:.5f} 1/A, betaKdd = {res[m]['g']:.4f}, -dS/dlnm = {B*m - A*m**0.5/2:.4f}")
    print(f"   k QI = {1e5*kq/Qr:.4e} m/s, k scattering = {1e5*kq_sc/Qr:.4e} m/s")
bL, zL = res[mL]["b"], res[mL]["z"]
assert abs(zL - res[mH]["z"]) > 0.02
amp = bL.w*bL.psi(-zL)*bL.psi(zL)
Ct = lambda t: abs(np.sum(amp*np.exp(-1j*bL.E*t/hbar)))**2
dH2 = -hbar**2*(Ct(0.5) + Ct(-0.5) - 2*Ct(0.0))/0.25/(2*Ct(0.0))
assert abs(dH2/bL.qi(zL)[2]**2 - 1) < 1e-2
def lnC(m, scale=1.0, fixed=None):
    b = Barrier(m)
    return 2*np.log(b.rho(scale*b.zstar() if fixed is None else fixed))
f_fix = dlnm(lambda m: lnC(m, fixed=1.3*zL), mL, 5e-3)
f_mov = dlnm(lnC, mL, 5e-3)
f_bad = dlnm(lambda m: lnC(m, 1.3), mL, 5e-3)
assert abs(f_fix - bL.bKdd(1.3*zL)) < 1e-3 and abs(f_mov - res[mL]["g"]) < 1e-3
assert abs(f_bad - bL.bKdd(1.3*zL)) > 0.05
print(f" 1 u, moving z*: dlnCdd/dlnm = {f_mov:.4f}, betaKdd = {res[mL]['g']:.4f}")
print(f" 1 u, 1.3 z*: fixed {f_fix:.4f}, moving {f_bad:.4f}, betaKdd {bL.bKdd(1.3*zL):.4f}")

P = 128
h = P//2
ia = int(np.argmin(abs(x + zL)))
ib = n - 1 - ia
Vb = V0/np.cosh(x/a)**2
Vbp = -2*Vb*np.tanh(x/a)/a
def chain(m, i):
    Tm = transfer(m, P, x, Vb, beta)[0]
    out = [np.eye(n)[i]]
    for _ in range(h):
        out.append(Tm@out[-1])
    return out
fw, bw = chain(mL, ia), chain(mL, ib)
s = sum(np.sum(fw[j]*bw[h - j]*(x - x[ia] - (x[ib] - x[ia])*j/h)*Vbp) for j in range(1, h))/fw[h][ib]
vir = 1 - 2*mL*(x[ib] - x[ia])**2/(beta*hb2) + beta*s/P
fd = dlnm(lambda m: 2*np.log(chain(m, ia)[h][ib]), mL, 1e-4)
assert abs(vir - fd) < 1e-6 and abs(vir - bL.bKdd(x[ib])) < 0.05
print(f" pinned beads +-{x[ib]:.4f} A, P={P}: derivative {fd:.5f}, virial {vir:.5f},"
      f" operator {bL.bKdd(x[ib]):.5f}")

def g_dd(m):
    b = Barrier(m)
    return b.bKdd(b.zstar())
Idd, Ir = gauss_y(g_dd, 5), gauss_y(lambda m: 0.5, 5)
refC = np.log(res[mH]["cdd"]/res[mL]["cdd"])
lnR = np.log(res[mL]["loc"]/res[mH]["loc"])
assert abs(Idd - refC) < 5e-4 and abs(Ir - 0.5*np.log(mH/mL)) < 1e-8
lnK, lnKd = Ir - Idd + lnR, np.log(res[mL]["k"]/res[mH]["k"])
assert abs(lnK - lnKd) < 5e-4
err = {p: two_point(res[mL]["g"], res[mH]["g"], p) - refC for p in names}
assert abs(err[0.5]) < 0.5*abs(err[-0.5]) and abs(err[0.5]) < 0.5*abs(err[1.0])
print(f" ln CddH/CddL: direct {refC:.4f}, Gauss-5 in y {Idd:.4f}, SL-SH {res[mL]['S'] - res[mH]['S']:.4f}")
print(" two-point error: " + ", ".join(f"{names[p]} {err[p]:+.3f}" for p in names))
print(f" ln QrH/QrL = {Ir:.5f}, ln R = {lnR:.4f}, R = {np.exp(lnR):.4f}")
print(f" ln KIE: mass integration {lnK:.4f}, direct QI {lnKd:.4f}")
print(f" KIE: QI {np.exp(lnK):.1f}, scattering {res[mL]['ksc']/res[mH]['ksc']:.1f}")
print("tests ok")
```

It prints:

```
hbar^2/u = 4.180159e-03 eV A^2; hbar = 0.658212 eV fs
masses 1.0 u, 2.0 u; yL = 1.00000, yH = 0.70711 u^-1/2
Morse: D = 4.5 eV, alpha = 2.0 1/A, T = 300.0 K, beta = 38.6817 1/eV
 m=1.0 u: hw = 0.38792 eV, beta*hw = 15.0056, lnQ = -7.421954
   dlnQ/dlnm = 3.670557, beta<K> = 3.670557, <K> = 94.891 meV, 2betaK/y = 7.34111 u^1/2
 m=2.0 u: hw = 0.27430 eV, beta*hw = 10.6106, lnQ = -5.264825
   dlnQ/dlnm = 2.612387, beta<K> = 2.612387, <K> = 67.535 meV, 2betaK/y = 7.38895 u^1/2
 ln QH/QL levels = 2.157130, Gauss-5 in y = 2.157130, QH/QL = 8.6463
 -dF = 55.766 meV = 5.3806 kJ/mol
 two-point error: m +3.31e-01, sqrt m +1.28e-01, ln m +2.04e-02, y +3.80e-05
 P=8: dlnQ_P/dlnm = 2.689671, primitive = 2.689671, virial = 2.689671
 P=32: dlnQ_P/dlnm = 3.570076, primitive = 3.570076, virial = 3.570076
 P=128: dlnQ_P/dlnm = 3.663961, primitive = 3.663961, virial = 3.663961
 Trotter error ratio P=32/P=128 = 15.23
Quartic x^2/2+0.1x^4 (hbar=1): beta=1, <V''>cl = 1.738633
 m=25.0: betaK-1/2 = 2.897771e-03, leading term = 2.897721e-03
 m=100.0: betaK-1/2 = 7.244332e-04, leading term = 7.244303e-04
 beta=0.5, m 1->2: betaK = 0.522987, 0.511495; ln ratio = 0.358068
 two-point error: raw y +6.98e-03, ln m +4.56e-04, y minus classical -5.60e-09
Two masses: dlnQ/dlnm1 = 0.741005, betaK1 = 0.741005, betaK2 = 0.708760
 (1,1.5)->(2,4): direct = 1.091648, linear-y path = 1.091648
Free particle: QI/true rate = 1.253314, betaKdd = 1.000000
Eckart: V0 = 0.4 eV, a = 0.3 A, T = 100.0 K, beta = 116.0452 1/eV
 N(E=0.05 eV, 1 u): ODE 5.773836e-08, closed form 5.773836e-08
 A = 26.0765 u^-1/2, B = 3.6623 1/u
 m=1.0 u: hw_b = 0.19276 eV, Tc = 356.0 K, S = 22.4142, z* = 0.5045 A
   Cdd = 4.11082e-10 1/A^2, Cff = 1.25856e-13 1/fs^2, dH = 23.7867 meV
   Qr = 0.57280 1/A, betaKdd = -7.7952, -dS/dlnm = -9.3760
   k QI = 5.3883e-07 m/s, k scattering = 5.4633e-07 m/s
 m=2.0 u: hw_b = 0.13630 eV, Tc = 251.7 K, S = 29.5532, z* = 0.4009 A
   Cdd = 9.70418e-13 1/A^2, Cff = 1.90719e-16 1/fs^2, dH = 32.2632 meV
   Qr = 0.81006 1/A, betaKdd = -9.5492, -dS/dlnm = -11.1143
   k QI = 4.2568e-10 m/s, k scattering = 4.1274e-10 m/s
 1 u, moving z*: dlnCdd/dlnm = -7.7952, betaKdd = -7.7952
 1 u, 1.3 z*: fixed -9.4982, moving -7.9546, betaKdd -9.4982
 pinned beads +-0.5168 A, P=128: derivative -7.89238, virial -7.89238, operator -7.88921
 ln CddH/CddL: direct -6.0488, Gauss-5 in y -6.0488, SL-SH -7.1390
 two-point error: m -0.236, sqrt m +0.023, ln m +0.038, y -0.190
 ln QrH/QrL = 0.34657, ln R = 0.7481, R = 2.1129
 ln KIE: mass integration 7.1435, direct QI 7.1435
 KIE: QI 1265.8, scattering 1323.6
tests ok
```
